\section*{Ionised and neutral impurities in a compensated n-type semiconductor}

A crystal holds $N_d$ donors and $N_a$ acceptors per unit volume, with $0<N_a<N_d$. The compensation ratio is $K=N_a/N_d$, so $0<K<1$. The problems below find the density $N_I$ of charged impurities and the density $N_0$ of neutral ones as functions of $K$, and then turn the relation round to obtain $K$.

The premises are these.
\begin{itemize}
\item The crystal is homogeneous and in thermal equilibrium.
\item Every donor has one level, at an energy $E_b$ below the conduction-band edge $E_c$. It is either neutral or singly positive.
\item Every acceptor has taken up one electron and is singly negative.
\item Holes are left out of the charge balance.
\item The conduction electrons, of density $n$, obey Boltzmann statistics, which requires $n\ll N_c$, with $N_c$ the effective density of states.
\end{itemize}

Each solution pauses at a question. Cover the lines below it and commit to an answer before reading on.

\subsection*{Problem 1: Counting charges}

Express $N_I$ and $N_0$ through $n$, $N_a$ and $N_d$.

\paragraph{Solution.} Let $N_d^+$ be the density of ionised donors. Positive charge sits on these donors, and negative charge on the acceptors and the conduction electrons. Neutrality gives
\begin{equation}
N_d^+ = n + N_a .
\label{neutral}
\end{equation}

\emph{Predict: when one more electron enters the conduction band, by how much does the number of charged impurities change?}

The electron leaves a donor, which becomes charged, while the acceptors stay as they were. The number rises by one. The count confirms this, because $N_I=N_d^++N_a$ and $N_0=N_d-N_d^+$ become
\begin{equation}
N_I = n + 2N_a, \qquad N_0 = N_d - N_a - n .
\label{count}
\end{equation}
Their sum is $N_d+N_a$, the total density of impurities. Since $N_0$ cannot be negative, $n$ cannot exceed $N_d-N_a$.

\subsection*{Problem 2: The donor equilibrium}

A neutral donor holds one electron in either of two spin states, and excited donor states are left out of the model. An ionised donor has one state. Find a relation between $n$, $N_d^+$ and $N_0$ that does not contain the Fermi energy $E_F$.

\paragraph{Solution.} In the grand canonical ensemble the empty donor has weight 1. The occupied donor has weight $2\exp[(E_F-E_c+E_b)/k_BT]$, where the factor 2 counts the spin states. Hence
\begin{equation}
\frac{N_0}{N_d^+} = 2\exp\!\left(\frac{E_F-E_c+E_b}{k_BT}\right).
\label{occ}
\end{equation}
For a parabolic, isotropic band of effective mass $m^*$, Boltzmann statistics gives
\begin{equation}
n = N_c\exp\!\left(\frac{E_F-E_c}{k_BT}\right),\qquad
N_c = 2\left(\frac{m^*k_BT}{2\pi\hbar^2}\right)^{3/2}.
\label{band}
\end{equation}

\emph{Predict: which combination of the three densities makes $E_F$ cancel?}

Both $n$ and $N_0/N_d^+$ grow as $\exp(E_F/k_BT)$, so their quotient is free of $E_F$:
\begin{equation}
\frac{n\,N_d^+}{N_0} = n_1, \qquad
n_1 = \frac{N_c}{2}\exp\!\left(-\frac{E_b}{k_BT}\right).
\label{mass}
\end{equation}
The density $n_1$ depends on temperature and on the donor level, but not on the doping. With $E_b$ and $m^*$ fixed, it rises with temperature, because both of its factors do.

\subsection*{Problem 3: The two limits}

Find $N_I$ and $N_0$ for $T\to0$, and for exhaustion, the state in which $n_1$ is so large compared with $N_d$ that the donors are empty.

\paragraph{Solution.} Inserting \eqref{neutral} and \eqref{count} into \eqref{mass} gives
\begin{equation}
n(n+N_a) = n_1\,(N_d-N_a-n).
\label{quad}
\end{equation}

\emph{Predict: at the lowest temperatures, do all impurities become neutral?}

On the left of \eqref{quad} the bracket is larger than $N_a$, and on the right it is smaller than $N_d-N_a$. Therefore
\begin{equation}
n < n_1\,\frac{N_d-N_a}{N_a} .
\end{equation}
As $T\to0$, $n_1$ vanishes and $n$ vanishes with it. The ratio $n/N_c$ also vanishes, so the Boltzmann premise survives the limit. Equation \eqref{count} then gives
\begin{equation}
T\to0:\qquad N_I\to 2N_a = 2KN_d,\qquad N_0\to N_d-N_a=(1-K)N_d .
\label{cold}
\end{equation}
The answer to the question is no. Each acceptor keeps an electron that a donor has lost, so charged impurities remain in pairs.

For the other limit, solve \eqref{quad} for the neutral density. Since $n<N_d-N_a$ and $n+N_a<N_d$,
\begin{equation}
N_0=\frac{n(n+N_a)}{n_1} < (N_d-N_a)\,\frac{N_d}{n_1}.
\end{equation}
The right side tends to zero as $n_1/N_d$ grows without bound. At exhaustion, therefore,
\begin{equation}
n= N_d-N_a,\qquad N_I= N_d+N_a=(1+K)N_d,\qquad N_0= 0 .
\label{hot}
\end{equation}

\subsection*{Problem 4: Between the limits}

Hold $N_d$ and $T$ fixed and vary $K$. Find $N_I$ and $N_0$ for any $K$ between 0 and 1, and the slopes of both curves.

\paragraph{Solution.} Use the scaled quantities $x=n/N_d$ and $\nu=n_1/N_d$. Equation \eqref{quad} becomes
\begin{equation}
x(x+K)=\nu(1-K-x),
\label{scaled}
\end{equation}
whose positive root is
\begin{equation}
x=\frac{1}{2}\left[\sqrt{(K-\nu)^2+4\nu}-K-\nu\right].
\label{root}
\end{equation}
The two densities follow from \eqref{count}:
\begin{equation}
\frac{N_I}{N_d}=x+2K,\qquad \frac{N_0}{N_d}=1-K-x .
\label{curves}
\end{equation}

\emph{Predict: adding acceptors lowers $n$, and $n$ is one of the two terms in $N_I$. Can $N_I$ fall?}

Differentiating \eqref{scaled} with respect to $K$ at fixed $\nu$ gives
\begin{equation}
\frac{\partial x}{\partial K}=-\frac{x+\nu}{2x+K+\nu}.
\end{equation}
The slopes of the curves \eqref{curves} are then
\begin{equation}
\frac{1}{N_d}\frac{\partial N_I}{\partial K}=1+\frac{x+K}{2x+K+\nu},\qquad
\frac{1}{N_d}\frac{\partial N_0}{\partial K}=-\frac{x+K}{2x+K+\nu}.
\label{slopes}
\end{equation}
The fraction lies between 0 and 1. So $N_I$ rises with $K$, with a scaled slope between 1 and 2, and $N_0$ falls. The end values of the slope belong to the straight lines found before: 2 for the cold limit \eqref{cold}, and 1 for exhaustion \eqref{hot}.

Temperature enters through $\nu$. Differentiating \eqref{scaled} at fixed $K$ gives
\begin{equation}
\frac{\partial x}{\partial \nu}=\frac{1-K-x}{2x+K+\nu}>0 .
\label{warm}
\end{equation}
Warming raises $n$ and $N_I$ by equal amounts and lowers $N_0$ by that same amount.

\subsection*{Problem 5: Reading the compensation ratio backwards}

Suppose $N_I$ and $n$ are known at one temperature. Find $K$, first at exhaustion and then for partly filled donors.

\paragraph{Solution.} At exhaustion, \eqref{hot} gives
\begin{equation}
\frac{N_I}{n}=\frac{1+K}{1-K},
\qquad\text{so}\qquad
K=\frac{N_I-n}{N_I+n}.
\label{exh}
\end{equation}
Now give the last quotient its own symbol, $\kappa=(N_I-n)/(N_I+n)$, and evaluate it without assuming exhaustion.

\emph{Predict: if some donors are still neutral, is $\kappa$ larger or smaller than $K$?}

From \eqref{count}, $N_I-n=2N_a$ and $N_I+n=2(n+N_a)=2N_d^+$. Hence
\begin{equation}
\kappa=\frac{N_a}{N_d^+}.
\label{kappa}
\end{equation}
The quotient compares the acceptors with the ionised donors alone, so neutral donors make it larger than $K$. In the cold limit $N_d^+\to N_a$, and $\kappa\to1$ whatever the value of $K$.

The donor equilibrium supplies the correction. By \eqref{mass}, $N_0/N_d^+=n/n_1$, so $N_d=N_d^+(1+n/n_1)$ and
\begin{equation}
K=\frac{N_I-n}{N_I+n}\;\frac{1}{1+n/n_1}.
\label{Kfull}
\end{equation}
For $n/n_1\to0$ this returns to \eqref{exh}. The acceptor density needs no correction: $N_a=(N_I-n)/2$ holds at every temperature that meets the premises.

\subsection*{Problem 6: Silicon-doped $\beta$-Ga$_2$O$_3$ from 100 K to 300 K}

Apply the results to a model of $\beta$-Ga$_2$O$_3$:Si with an acceptor background. Each silicon atom is assumed to be a single donor, with an assumed density $N_d$ of 10¹⁷ cm$^{-3}$. The conduction band has an assumed isotropic mass of 0.3 electron masses. The donor is assumed hydrogenic, in an isotropic medium whose relative permittivity $\varepsilon_r$ is the compiled room-temperature static value along $a^*$, 10.2 (Gopalan 2020). Both $E_b$ and $m^*$ are assumed independent of temperature. Tabulate the scaled densities for assumed compensation ratios of 0.1, 0.3 and 0.6.

\paragraph{Solution.} The ground state of the hydrogenic donor has the binding energy
\begin{equation}
E_b=\frac{m^*e^4}{2(4\pi\varepsilon_0\varepsilon_r)^2\hbar^2},
\label{hyd}
\end{equation}
which is 39.2 meV in this model. Equation \eqref{mass} then gives $n_1$ as 4.18 × 10¹⁵ cm$^{-3}$ at 100 K and 4.52 × 10¹⁷ cm$^{-3}$ at 300 K. The scaled values $\nu$ are 0.0418 and 4.52.

\emph{Predict: at which of the two temperatures will $N_I$ lie closer to the line $2KN_d$?}

The smaller $\nu$ belongs to the lower temperature, and by \eqref{warm} it gives the smaller $x=N_I/N_d-2K$. Equations \eqref{root}, \eqref{curves} and \eqref{kappa} yield the following table.

\begin{center}
\begin{tabular}{cccccc}
$T$ (K) & $K$ & $n/N_d$ & $N_I/N_d$ & $N_0/N_d$ & $\kappa$ \\ \hline
100 & 0.1 & 0.136 & 0.336 & 0.764 & 0.424 \\
100 & 0.3 & 0.0709 & 0.671 & 0.629 & 0.809 \\
100 & 0.6 & 0.0251 & 1.23 & 0.375 & 0.960 \\
300 & 0.1 & 0.757 & 0.957 & 0.143 & 0.117 \\
300 & 0.3 & 0.585 & 1.19 & 0.115 & 0.339 \\
300 & 0.6 & 0.332 & 1.53 & 0.0684 & 0.644
\end{tabular}
\end{center}

Down each block of three rows $N_I$ rises and $N_0$ falls, as \eqref{slopes} requires. For temperatures between the two, \eqref{warm} places each density between its two tabulated values, because $\nu$ rises with temperature. In all six rows $n$ is below $N_c/30$, in keeping with the Boltzmann premise.

The last column shows what happens when the exhaustion formula is applied to partly filled donors. In the first row $\kappa$ is more than four times the true $K$.

\subsection*{Problem 7: From two readings to the doping}

For another sample described by the same band and donor model, the given readings at 300 K are $n$ = 5 × 10¹⁶ cm$^{-3}$ and $N_I$ = 1.1 × 10¹⁷ cm$^{-3}$. Find $N_a$, $K$ and $N_d$.

\paragraph{Solution.} The acceptor density comes first, since it does not depend on $n_1$: $N_a=(N_I-n)/2$ is 3.00 × 10¹⁶ cm$^{-3}$. The exhaustion formula \eqref{exh} would give a compensation ratio of 0.375.

\emph{Predict: must this number be raised or lowered?}

It must be lowered, because neutral donors are missing from its denominator. The factor $1+n/n_1$ is 1.11, and \eqref{Kfull} gives
\begin{equation}
K = 0.338 .
\end{equation}
The donor density $N_d=N_a/K$ is 8.88 × 10¹⁶ cm$^{-3}$, of which 8.85 × 10¹⁵ cm$^{-3}$ are neutral. The values of $K$, $N_d$ and $N_0$ belong to the model, since they rest on its assumed mass and hydrogenic donor level. The value of $N_a$ follows from the readings and the charge count.